# Gate-insulator layer order and the short-channel scale length

**Q.** I have two gate stacks made from the same SiO2 and HfO2 layers, deposited in opposite orders. Their capacitances agree. Should a short transistor see any difference between them?

**A.** Yes, in how far the drain potential reaches under the gate. Capacitance tests the stack with a field normal to the layers. Let layer L have thickness $t_L$ and relative permittivity $\varepsilon_L$, and layer H have $t_H$ and $\varepsilon_H>\varepsilon_L$. For a normal field the layers are capacitors in series. Their capacitance per unit area is $\varepsilon_0/C$, so $C$ here is a reciprocal measure with the unit of length:

$$C=\frac{t_L}{\varepsilon_L}+\frac{t_H}{\varepsilon_H},\qquad \mathrm{EOT}=\varepsilon_{\rm SiO_2}C .$$

Exchanging the terms changes nothing. The drain, however, also drives a field along the layers, and $C$ does not describe that response.

**Q.** What quantity does describe the drain's reach?

**A.** The scale length. Take a channel along $x$, with layers stacked along $y$, and assume fixed charge, as in subthreshold operation at low carrier density. Subtract the long-channel potential, which already accounts for the charge and the gate voltage. The remainder $u$ obeys $\nabla\cdot(\varepsilon\nabla u)=0$ and vanishes on the gate. I assume isotropic local permittivities and sharp interfaces.

Away from the drain, try $u=f(y)e^{-kx}$. Two $x$ derivatives give $k^2$, so

$$(\varepsilon f')'=-k^2\varepsilon f, \tag{1}$$

with $f$ and $\varepsilon f'$ continuous at each interface. The smallest allowed $k$ gives the slowest decay, and I define $\lambda=1/k$ as its e-folding length. Some conventions include a constant factor such as $\pi$; ratios of scale lengths are unaffected.

**Q.** How does the layer order enter this equation?

**A.** Follow $f$ from the film to the gate. At the film surface write $f=P$ and $\varepsilon f'=Q$. For a symmetric double gate with film half-thickness $a$ and permittivity $\varepsilon_s$, the slowest mode is even, $f=\cos ky$ about the film centre. Hence

$$P=\cos ka,\qquad Q=-\varepsilon_s k\sin ka .$$

For a film of thickness $W$ on a grounded back plane, $f=\sin ky$ measured from that plane, so $P=\sin kW$ and $Q=\varepsilon_s k\cos kW$.

Number the inner insulator 1 and the outer one 2, and put $s_i=\sin kt_i$, $c_i=\cos kt_i$. In layer 1, at distance $z$ from the film, the solution with the right starting value and flux is

$$f=P\cos kz+\frac{Q}{\varepsilon_1k}\sin kz .$$

At its far side this gives

$$f_1=Pc_1+\frac{Qs_1}{\varepsilon_1k},\qquad D_1=\varepsilon_1f'=-\varepsilon_1kPs_1+Qc_1 .$$

Both are continuous, so they start the solution in layer 2. The value at the gate is $F=f_1c_2+D_1s_2/(\varepsilon_2k)$, or

$$F=P\left(c_1c_2-\frac{\varepsilon_1}{\varepsilon_2}s_1s_2\right)+\frac Qk\left(\frac{s_1c_2}{\varepsilon_1}+\frac{c_1s_2}{\varepsilon_2}\right). \tag{2}$$

The gate requires $F=0$, and the first positive zero is the wanted $k$.

Now exchange the layers at fixed $k$. The second bracket and $c_1c_2$ are unchanged. Only the permittivity ratio multiplying $s_1s_2$ is inverted. Writing $F_L$ for L beside the film and $F_H$ for H beside the film,

$$F_L-F_H=P\,s_Ls_H\left(\frac{\varepsilon_H}{\varepsilon_L}-\frac{\varepsilon_L}{\varepsilon_H}\right). \tag{3}$$

**Q.** Does equation (3) settle which order has the shorter scale length?

**A.** It does, once the signs of $P$, $s_L$ and $s_H$ are known. Multiply (1) by $f$ and integrate across the structure. Integration by parts leaves no boundary term, because either $f$ or $f'$ vanishes at each end. Therefore

$$\lambda^2=\frac{\int\varepsilon f^2\,dy}{\int\varepsilon f'^2\,dy}. \tag{4}$$

Making this ratio stationary over functions that obey the end conditions returns (1), so the slowest mode maximises it. Replacing $f$ by $|f|$ leaves the ratio unchanged, so $|f|$ is also a maximiser and must solve (1) with continuous flux. At an interior zero both $|f|$ and its flux would then vanish, which would force the whole solution to vanish. The slowest mode therefore has one sign; take it positive. This also shows why it is even in the double-gate device.

Let $k_H$ be the first zero of $F_H$. The mode is positive at the film surface, so $k_Ha<\pi/2$ for the double gate, or $k_HW<\pi$ for the grounded back. Within each insulator it is a sinusoid without an interior zero, and it vanishes at most at the gate end, so $k_Ht_L$ and $k_Ht_H$ are below $\pi$. These bounds also hold for every smaller $k$. Thus the right side of (3) is positive for $0<k\le k_H$.

At small $k$, $F_H$ is positive: it tends to 1 for the double gate and to $k(W+\varepsilon_sC)$ for the grounded back. It stays positive until $k_H$. Hence $F_L>0$ up to and including $k_H$, and its first zero lies at larger $k$:

$$\lambda_L<\lambda_H .$$

The lower-permittivity layer beside the channel gives the shorter scale length, for any nonzero thicknesses in these two geometries. If the film above a grounded plane shrinks to nothing, $P\to0$ and the difference in (3) disappears. The two stacks are then mirror images between grounded plates.

**Q.** What is the physical reason?

**A.** Equation (4) separates two jobs of the insulator. Its denominator measures the normal field. If the normal flux $D$ is constant through the insulator, that part is $\int D^2/\varepsilon\,dy=D^2C$, independent of order. The numerator measures the lateral response, and it weights each permittivity by the local $f^2$.

In the double-gate device the mode is largest at the film centre and falls steadily to zero at the gate. A high-permittivity layer beside the channel can therefore carry much lateral flux from the drain. Beside the gate, where the mode is smaller, the same layer has less potential to work with. Above a grounded plane the mode can peak inside the insulator, so this picture is less direct there, although the ordering proved above still holds.

As a thought experiment, remove the lateral permittivity of both insulators but keep their normal permittivity. The flux through them is then constant, so $P=-QC$. For the double gate this becomes

$$\cot ka=\varepsilon_s kC, \tag{5}$$

which contains EOT but no layer order. The order effect therefore requires the lateral response of the insulators.

**Q.** How large is it for a realistic film?

**A.** Take a double-gate silicon film 6.0 nm thick, so $a=3.0$ nm, with $\varepsilon_s=11.7$. Each gate has 0.8 nm of SiO2 ($\varepsilon=3.9$) and 2.0 nm of HfO2 ($\varepsilon=20$, a rough typical value). Then

$$C=\frac{0.8}{3.9}+\frac{2.0}{20}=0.305\ \mathrm{nm},\qquad \mathrm{EOT}=3.9\,C=1.19\ \mathrm{nm}.$$

A numerical search for the first zero of (2) gives $\lambda=3.82$ nm (38.2 Å) with SiO2 inside and 4.66 nm (46.6 Å) with HfO2 inside. The swap lengthens it by 22%.

A finite-volume solution of (1) gives the mode shapes. With $f=1$ at the film centre, the mean $f^2$ in the HfO2 is 0.022 when it is outside and 0.495 when it is inside. The insulators' share of $\int\varepsilon f^2dy$ rises from 5% to 40%.

The same solver can switch off lateral permittivities:

| Insulators with lateral response | SiO2 inside | HfO2 inside |
|---|---:|---:|
| neither | 3.72 nm | 3.72 nm |
| HfO2 alone | 3.77 nm | 4.64 nm |
| SiO2 alone | 3.77 nm | 3.74 nm |

With HfO2 alone responding, the swap adds 0.87 nm, slightly more than the 0.84 nm found when both insulators respond. With SiO2 alone responding, the sign reverses, because SiO2 now contributes more when it is inside.

**Q.** Can I estimate the split without solving for the mode?

**A.** For the double gate, set (2) to zero and divide by $c_1c_2$. With $T_i=\tan kt_i$,

$$\frac{\cot ka}{\varepsilon_s}=\frac{T_1/\varepsilon_1+T_2/\varepsilon_2}{1-(\varepsilon_1/\varepsilon_2)T_1T_2}.$$

For small $kt_i$, use $T_i\simeq kt_i+k^3t_i^3/3$ and expand the denominator. The right side becomes $kC+k^3M$, where

$$M=\frac{t_1^3}{3\varepsilon_1}+\frac{t_2^3}{3\varepsilon_2}+\frac{\varepsilon_1}{\varepsilon_2}t_1t_2C .$$

EOT fixes the first term of the response; order enters at the next. Only the last term of $M$ changes on swapping, so

$$M_H-M_L=t_Lt_H\left(\frac{\varepsilon_H}{\varepsilon_L}-\frac{\varepsilon_L}{\varepsilon_H}\right)C .$$

For small $ka$ as well, $\cot ka\simeq1/(ka)-ka/3-(ka)^3/45$. Multiplying the mode condition by $\varepsilon_sa/k$ and collecting terms gives

$$\lambda^2\simeq\varepsilon_saC+\frac{a^2}{3}+\frac{\varepsilon_saM+a^4/45}{\lambda^2}.$$

When $\varepsilon_s$ is large at fixed thicknesses, $\lambda^2\simeq\varepsilon_saC$ in the last denominator. The split then tends to

$$\lambda_H^2-\lambda_L^2\to t_Lt_H\left(\frac{\varepsilon_H}{\varepsilon_L}-\frac{\varepsilon_L}{\varepsilon_H}\right). \tag{6}$$

It vanishes if either layer disappears or the permittivities become equal. Here (6) gives $1.6(5.13-0.195)=7.89$ nm², against 7.10 nm² from the full condition. The estimate is 11% high relative to the latter. The example is not deep in the limit, and this closeness is partly a cancellation of errors. First, $\varepsilon_saC=10.7$ nm² is only a few times $a^2/3=3.0$ nm². Second, with HfO2 inside, $(\varepsilon_1/\varepsilon_2)T_1T_2\approx0.41$ is not small, so the expanded denominator is a poor approximation. Solving the truncated equation for $\lambda^2$ with all its terms gives 3.81 and 4.34 nm, a split of only 4.3 nm².

**Q.** What would the drain actually do to a 20 nm device?

**A.** The scale length fixes the decay, while the contacts also affect the amplitude. I solved the two-dimensional equation on a 0.1 nm grid, with the source end at zero. At the drain end the film was at unit potential, which fell to zero through the insulators as in series capacitors. At the film centre, halfway along the gate, the drain contributes 81 mV per volt with SiO2 inside and 129 mV per volt with HfO2 inside. Their ratio is 1.6, close to the factor $\exp[10(1/3.82-1/4.66)]=1.6$ expected from decay over 10 nm. The contact shape matters too. With the full height of the drain edge at unit potential, insulators included, the values are 91 and 139 mV per volt. With the insulator edges held at zero instead, both orders give about 75 mV per volt: HfO2 inside then starts the slow mode at a smaller amplitude, which offsets its slower decay at this gate length.

**Q.** How close is this model to a transistor I could make?

**A.** SiO2 beneath HfO2 is a real gate-stack arrangement, and a film of several nanometres is representative of thin-body devices. The 1.19 nm EOT is on the thick side for advanced logic. The reversed stack is mainly a thought experiment, since an oxide layer readily forms between HfO2 and silicon. The fixed-charge assumption fails as the device turns on. Linear screening by a uniform $10^{17}$ cm⁻³ of electrons at 300 K changes the two lengths to 3.67 and 4.49 nm; at $10^{18}$ cm⁻³ they are 2.83 and 3.53 nm, about a quarter below the fixed-charge values. The order effect survives in both cases.

**Q.** And the materials themselves?

**A.** Blurring the boundary between the insulators with a 0.42 nm moving average of $\varepsilon$ lowers the EOT to 1.11 nm in both orders and gives 3.72 and 4.48 nm. The result depends on the mixing rule: averaging $1/\varepsilon$ instead keeps the EOT at 1.19 nm and gives 3.81 and 4.63 nm. Changing the HfO2 permittivity from 16 to 24 at fixed thickness shortens $\lambda$ from 3.95 to 3.73 nm with SiO2 inside, but lengthens it from 4.59 to 4.75 nm with HfO2 inside. In the second case the added lateral response outweighs the lower EOT.

With 0.5 V across the stack, the normal fields are 4.2 MV/cm in SiO2 and 0.82 MV/cm in HfO2, below rough breakdown fields of 10 and 4 MV/cm. For a square 0.3 eV source-drain barrier 20 nm long and an electron mass of $0.19m_e$, the tunnelling exponent is 49, against a thermal exponent of 12, so tunnelling through the full width is negligible. The real barrier is rounded over a length of order $\lambda$, and a WKB estimate for that shape puts tunnelling just below its top at about a quarter to two-fifths of the thermal current; thermal emission remains the larger part. Confinement energies in a hard-walled film are 0.011 and 0.055 eV for masses $0.92m_e$ and $0.19m_e$. In a (100) film the smaller, for the heavy mass normal to the film, sets the lowest subband and lies below the thermal energy of 0.026 eV; the larger lies above it. On a (110) surface, as on a typical fin sidewall, the lowest valleys have a confinement mass near $0.32m_e$ and an energy of 0.033 eV, above the thermal energy. In each case confinement reduces the electron density at a given potential, so a threshold calculation needs confinement even though the fixed-charge mode does not contain it.

**Q.** Should I then choose the stack by scale length alone?

**A.** No. With the two layers and their thicknesses fixed, placing the lower permittivity beside the channel gives the shorter scale length in this model, and hence the smaller drain influence once the gate is long enough for the decay to outweigh differences in contact amplitude. Choosing a stack also involves leakage, interface quality and mobility. A single 1.19 nm SiO2 layer has the same EOT and a slightly shorter $\lambda$, 3.77 nm, but it is much thinner than the 2.8 nm bilayer. Equal EOT identifies equal normal capacitance; comparing short-channel control also requires the thickness, permittivity and position of each layer.
